# Occupation of the End Site in Random Adsorption with Nearest-Neighbour Exclusion

## Three short chains

Molecules arrive at random on a row of sites. Each stays where it lands, and none can land beside another. On a row of two sites the first arrival decides everything, so each site ends occupied with probability $1/2$. On three sites the first arrival hits the middle with probability $1/3$ and blocks both ends. Otherwise it hits an end, the middle is blocked, and the other end fills later. Each end is therefore occupied with probability $2/3$, the middle with probability $1/3$.

On four sites, condition on the first arrival. If it is at site 1, site 1 is occupied; if at site 2, site 1 is blocked. If it is at site 3, site 2 is blocked and site 1 must fill later. If it is at site 4, sites 1 and 2 remain as a free pair. The end probability is
$$\tfrac14\left(1+0+1+\tfrac12\right)=\tfrac58=1-\tfrac1{2!}+\tfrac1{3!}-\tfrac1{4!}.$$
The values $1,\ 1/2,\ 2/3,\ 5/8$ are partial sums of the series for $1-1/e$.

## Assumptions and theorem

Sites $1,2,3,\dots$ form a half-line, initially empty.

1. Attempts at each site form an independent Poisson process of rate $k$, the same for all sites.
2. An attempt succeeds if and only if the site and its nearest neighbours are empty. Site 1 has the single neighbour 2; nothing outside the row blocks it.
3. Adsorbed molecules neither move nor leave.

Only the first attempt at a site matters. If it fails, the blocking neighbour is permanent and later attempts fail too. The first attempt occurs before time $t$ with probability
$$u=1-e^{-kt},$$
so on the clock $u$ the first-attempt times $U_j$ are independent and uniform on $(0,1)$. Jamming, the state in which nothing more can adsorb, is $u=1$.

**Theorem.** Under assumptions 1–3 the end site is occupied at time $t$ with probability
$$\theta_1(u)=1-e^{-u},\qquad \theta_1(1)=1-\frac1e\approx0.632 .$$
The jamming occupation $\theta_j$ of site $j$ tends, as $j\to\infty$, to
$$\rho=\frac{1-e^{-2}}2\approx0.432 .$$

## Two lemmas

**Lemma 1 (finite influence).** Let $M$ be the length of the initial decreasing run, $U_1>U_2>\dots>U_M<U_{M+1}$. Then $P(M\ge m)=1/m!$, and the fate of site 1 is fixed by the first-attempt times at sites $1,\dots,M+1$.

*Proof.* The event $M\ge m$ is $U_1>\dots>U_m$, one of $m!$ equally likely orders. Site $M$ is attempted before both of its neighbours (before its single neighbour if $M=1$), so it fills. Site $M-1$ is then blocked. Site $M-2$ is attempted later than $M-1$, which has stayed empty, and earlier than $M-3$; it fills. The pattern alternates down to site 1. $\square$

Since $1/m!\to0$, the run is finite with probability one, and the infinite process is well defined. The proof also shows that site 1 fills exactly when $M$ is odd. Hence
$$\theta_1(1)=\sum_{m\ \mathrm{odd}}\left[P(M\ge m)-P(M\ge m+1)\right]=\sum_{m=1}^\infty\frac{(-1)^{m+1}}{m!}=1-\frac1e .$$
This already proves the jamming value. The next lemma gives the time dependence and the other sites.

**Lemma 2 (one blocking side).** Next to a site that has not yet been attempted lies a side of $m$ sites. Let $q_m(u)$ be the probability that the adjacent site of this side is empty at $u$, with $q_0=1$ when there is no such site. Then
$$q_m(u)=\sum_{i=0}^m\frac{(-u)^i}{i!},\qquad q_\infty(u)=e^{-u}.$$

*Proof.* The adjacent site is first attempted in $(v,v+dv)$ with probability $dv$. It then fills if the next site outward is empty. Until $v$ the adjacent site was itself unattempted, so the remaining $m-1$ sites evolved as a side of their own. Therefore
$$q_m(u)=1-\int_0^u q_{m-1}(v)\,dv .$$
Insert the claimed form for $m-1$ and use $\int_0^u(-v)^i/i!\,dv=-(-u)^{i+1}/(i+1)!$:
$$q_m(u)=1+\sum_{i=0}^{m-1}\frac{(-u)^{i+1}}{(i+1)!}=\sum_{i=0}^m\frac{(-u)^i}{i!}.$$
Induction from $q_0=1$ proves the finite case. An infinite side with the same attempt times can differ from its truncation only if the decreasing run reaches past site $m$. By Lemma 1 this has probability at most $1/(m+1)!$, so $q_\infty=\lim q_m=e^{-u}$. $\square$

## Proof of the theorem

Let site $j$ be first attempted at $v$. It has $j-1$ sites on one side and infinitely many on the other. Before $v$ site $j$ was empty and blocked nobody, so the two sides evolved independently. The attempt succeeds with probability $q_{j-1}(v)\,q_\infty(v)$, and
$$\theta_j(u)=\int_0^u q_{j-1}(v)\,e^{-v}\,dv .$$
For $j=1$, $q_0=1$ and
$$\theta_1(u)=\int_0^u e^{-v}dv=1-e^{-u}.$$
For $j\to\infty$, $q_{j-1}$ tends uniformly to $e^{-v}$ on $[0,1]$, so
$$\theta_\infty(u)=\int_0^u e^{-2v}dv=\frac{1-e^{-2u}}2 .$$
Setting $u=1$ gives both jamming values. $\square$

**Remark (why the end is fuller).** The end can be blocked from one side, a bulk site from two. The ratio of occupations at equal time is
$$\frac{\theta_1(u)}{\theta_\infty(u)}=\frac{2(1-e^{-u})}{(1-e^{-u})(1+e^{-u})}=\frac2{1+e^{-u}} .$$
It starts at 1, when there is hardly any blocking, and grows to 1.462 at jamming. Summing all adsorption histories on a row of 19 sites gives 0.632121 for the end and 0.432332 for the middle, in agreement with the formulas to the digits shown.

## The profile behind the end

**Proposition.** At jamming $\theta_2=1/e$. The deviation $\theta_j-\rho$ has the sign $(-1)^{j-1}$ and magnitude below $1/(j+1)!$. The summed excess per end is
$$\Delta=\sum_{j=1}^\infty(\theta_j-\rho)=\frac{1-3e^{-2}}4\approx0.148 .$$

*Proof.* For $j=2$, $q_1=1-v$, and $(1-v)e^{-v}$ is the derivative of $ve^{-v}$, which gives $\theta_2=1/e$. This agrees with a direct argument: at jamming sites 1 and 2 cannot both be full, nor both empty, since an empty site 1 must be blocked by site 2. Hence $\theta_1+\theta_2=1$.

Define $r_m(v)=q_m(v)-e^{-v}$. Subtracting $e^{-v}=1-\int_0^v e^{-w}dw$ from the recursion of Lemma 2 gives
$$r_m(v)=-\int_0^v r_{m-1}(w)\,dw,\qquad 0<r_0(v)=1-e^{-v}<v\quad(v>0).$$
Each integration flips the sign and raises the power in the bound, so $0<(-1)^m r_m(v)<v^{m+1}/(m+1)!$. With $\theta_j-\rho=\int_0^1 r_{j-1}e^{-v}dv$ and $e^{-v}\le1$, the sign follows, and the magnitude is below $\int_0^1 v^j/j!\,dv=1/(j+1)!$.

For the sum, write $r_m=-\sum_{i>m}(-v)^i/i!$. The term of order $i$ appears for $m=0,\dots,i-1$, that is $i$ times. The double sum converges absolutely, so
$$\sum_{m=0}^\infty r_m(v)=-\sum_{i=1}^\infty\frac{i(-v)^i}{i!}=v\sum_{i=1}^\infty\frac{(-v)^{i-1}}{(i-1)!}=v\,e^{-v}.$$
Integration by parts then yields
$$\Delta=\int_0^1 v\,e^{-2v}dv=-\frac{e^{-2}}2+\frac{1-e^{-2}}4=\frac{1-3e^{-2}}4 .\qquad\square$$

The first six occupations are 0.632, 0.368, 0.448, 0.429, 0.433 and 0.432. The disturbance is large at the end and nearly gone by the fourth site. A row of $L$ sites has two ends. When $L$ is large their disturbances do not overlap appreciably, and the mean number of molecules is
$$N_L\simeq\rho L+2\Delta .$$

## When the assumptions change

**Missing sites.** Let each site be reactive with independent probability $c$. The adjacent site of a side can then fill only if it is reactive, so its empty probability obeys $Q(u)=1-c\int_0^uQ\,dv$, with solution $Q=e^{-cu}$. Counted per geometric site, the jamming occupations are
$$c\int_0^1e^{-cv}dv=1-e^{-c},\qquad c\int_0^1e^{-2cv}dv=\frac{1-e^{-2c}}2 .$$

**A different end site.** Let the end alone have attempt rate $sk$. With $x=kt$, its first attempt has density $se^{-sx}$, while its neighbour is still empty with probability $e^{-(1-e^{-x})}$. After exposure $K$,
$$\theta_1=\int_0^K s\,e^{-sx}\exp\left[-(1-e^{-x})\right]dx .$$
For $K\to\infty$ a very fast end ($s\to\infty$) is attempted before its neighbour, and $\theta_1\to1$. A very slow end ($s\to0$) finds the rest of the row already jammed, and $\theta_1\to1/e$, which is below the bulk value. Equal attempt rates are thus essential to the theorem.

**Longer exclusion.** Suppose a molecule also excludes second neighbours. Let $E_n$ be the probability that sites $1,\dots,n$ are empty, $n\ge2$. The first $n-2$ of them can fill freely, site $n-1$ also needs $n+1$ empty, and site $n$ needs $n+1$ and $n+2$ empty:
$$\dot E_n=-k\left[(n-2)E_n+E_{n+1}+E_{n+2}\right].$$
Inserting $E_n=e^{-(n-2)kt}\varphi$ cancels the first term and leaves one equation for every $n$, $\dot\varphi=-k(e^{-kt}+e^{-2kt})\varphi$ with $\varphi(0)=1$. Hence
$$\varphi=\exp\left[-u-\frac{1-(1-u)^2}2\right].$$
The end fills at rate $kE_3=ke^{-kt}\varphi$. Since $du=ke^{-kt}dt$, its jamming occupation is $\int_0^1\varphi\,du=0.478$. In the bulk, five adjacent sites must be empty. For $n\ge4$ empty bulk sites, $n-4$ fill freely and each edge of the empty stretch contributes the two extra terms above. The solution is $e^{-(n-4)kt}\varphi^2$, and the occupation is $\int_0^1\varphi^2du=0.275$. The end is again fuller than the bulk, but both values are lower.

## Example: a TiCl4 pulse on rutile rows

The (110) face of rutile TiO2 carries parallel rows of titanium sites. Rough values are 0.30 nm between sites along a row and 0.65 nm between rows. With a molar mass of 190 g/mol and a liquid density of roughly 1.7 g/cm³, the volume per TiCl4 molecule has a cube root of 0.57 nm. This exceeds one site spacing, but is less than two spacings (0.60 nm) and less than the row distance. Taken as an exclusion distance, it gives nearest-neighbour exclusion in independent rows. The cube root corresponds to simple-cubic packing of spheres; denser packing of the same volume gives a larger diameter, so this exclusion range is an assumption of the example, not a result. One reactive group per titanium site is assumed.

At 0.1 Torr and 450 K the gas delivers $1.20\times10^5$ molecules per nm² per second. The area per site is $0.30\times0.65=0.195$ nm². With an assumed sticking probability of 0.01,
$$k=0.01\times1.20\times10^5\times0.195\approx234\ \mathrm{s^{-1}} .$$
A pulse of 0.05 s gives $kt=11.7$, and the end is then only $3\times10^{-6}$ below its jamming occupation. With ten times less sticking and the same pulse, the end reaches 0.50 and the bulk 0.37.

The bulk density is $0.432/0.195=2.22$ molecules per nm². A terrace 20 nm long has 67 sites per row and holds
$$0.4323\times67+2\times0.1485\approx29.26$$
molecules per row, or 2.24 per nm². With both ends free, the two ends together add 1.0 % to the bulk estimate: the effect is strong at the end site and weak in the total uptake. If the last site at one end is blocked, as may happen at a rising step, the row holds $29.26-0.43=28.83$ molecules, 0.5 % below the bulk estimate.

**Neglected effects.** Each change below is made alone, with the other settings held fixed.

- If 80 % of the sites are reactive, the jamming occupations are 0.551 at the end and 0.399 in the bulk.
- An adsorption barrier at the step edge shifted by 0.1 eV changes the end rate by a factor of 13.2, since $k_BT=0.0388$ eV. A lower barrier gives $\theta_1=0.934$. A higher one gives 0.251 after the pulse and 0.402 at jamming, both below the bulk value.
- The margin between 0.57 and 0.60 nm is narrow and depends on the packing assumed: spheres filling the same liquid volume have a diameter of 0.61 nm at random close packing and 0.64 nm at fcc packing, above two spacings and, in the second case, close to the row distance. Full second-neighbour exclusion would give the values 0.478 and 0.275 found above.
- If a refused molecule tries one neighbouring site, left or right with equal chance, the end falls to 0.617 and the middle of a 19-site row rises to 0.438.
- With assumed barriers of 1.3 eV for hopping and 1.6 eV for desorption, and an attempt frequency of $10^{13}$ s⁻¹, the hop rate is $h=0.0276$ s⁻¹ and the desorption rate $1.2\times10^{-5}$ s⁻¹. During a 2 s purge the end rises from 0.6325 to 0.6419.

The last shift can be understood from the jammed state. A molecule on site 2 can always hop to site 1. One on site 1 can hop to site 2 only if site 3 is empty. At jamming a filled site 3 implies an empty site 2 and hence a filled site 1, so sites 1 and 3 are both filled with probability $\theta_3$. The initial rate of change is
$$\dot\theta_1=h\left[\theta_2-(\theta_1-\theta_3)\right]=h\,(0.368-0.184)=0.184\,h .$$
Over 2 s this predicts a rise of 0.010, close to the computed 0.0094. Hopping therefore drives the end further above the bulk here. A barrier near 1.19 eV would allow about one hop attempt in each direction during the pulse and purge together, and the immobile model would then no longer be justified.

**Relation to real deposition.** The temperature, pressure and pulse length are of the order used in such processes; the sticking probability and the barriers are assumptions. A growing film is generally not a perfect crystal with long straight rows, and its reactive hydroxyl groups need not sit one per titanium site. A molecule may also bind to two groups at once, and released HCl may block sites; neither effect is included or sized here. Among the effects sized, the reactivity of the step edge matters most for the end site: a shift of 0.1 eV either way moves the end occupation after the pulse between 0.25 and 0.93. It changes the uptake of the 67-site row by less than 2 %; for the total uptake the exclusion range matters most, since second-neighbour exclusion lowers the bulk value from 0.432 to 0.275. The theorem gives $1-1/e$ at a real row end if its assumptions hold there together: all sites are reactive and have the same attempt rate, the outer side of the end is free, a molecule excludes nearest neighbours and no more, a refused molecule does not try another site, adsorbed molecules stay where they land, the row is long (six sites already give 0.632 at the end), and the pulse is long enough to jam it. Departures from these conditions can also cancel by chance, so an end occupation near 0.632 does not by itself show that they hold. The computed values are collected in the numerical output below.

## Numbers as computed

```
End site, 1-1/e: 0.632121
End site, enumeration (19 sites): 0.632121
Bulk, (1-exp(-2))/2: 0.432332
Middle site, enumeration: 0.432332
Ratio end/bulk: 1.4621
theta_2: 0.367879
theta_3: 0.448181
theta_4: 0.429193
theta_5: 0.432853
theta_6: 0.432258
Excess per end Delta: 0.148499 molecules
Site spacing: 0.30 nm; row spacing: 0.65 nm
Molar mass: 190 g/mol; liquid: 1.7 g/cm3
Molecular size from liquid density: 0.570 nm
Temperature: 450 K; kT: 0.03878 eV
Pressure: 0.1 Torr; sticking: 0.01
Flux: 1.201e+05 per nm2 per s
Area per site: 0.195 nm2
Attempt rate k: 234.3 1/s
Dose: 0.05 s; purge: 2.0 s
Exposure k*t: 11.71
End shortfall after dose: 3.01e-06
Bulk shortfall after dose: 1.11e-06
Sticking/10: end 0.4984, bulk 0.3742
Bulk areal density: 2.217 per nm2
Terrace: 20 nm = 67 sites
Molecules per row: 29.263
Terrace density: 2.240 per nm2
Gain from both ends: 1.03 %
Reactive fraction 0.8: end 0.5507, bulk 0.3991
Edge barrier shift: 0.1 eV; rate factor 13.18
Faster edge: dose 0.9339, jammed 0.9339
Slower edge: dose 0.2511, jammed 0.4024
2nd-neighbour exclusion: end 0.4783, bulk 0.2746
One-site sliding: end 0.6171, middle 0.4383
Hop barrier: 1.3 eV; desorption: 1.6 eV
Attempt frequency: 1e+13 1/s
Hop rate: 2.758e-02 1/s; desorption: 1.204e-05 1/s
Mobile, after dose: end 0.6325, middle 0.4324
Mobile, after purge: end 0.6419, middle 0.4324
Barrier for one hop per cycle: 1.189 eV
```
